# Vapour Pressure of an Atomic Liquid from Test-Particle Insertion: a numerical check

```python
"""Vapour pressure of a classical atomic liquid from test-particle insertion.

Result under test: P = rho_l * kT * exp(mu_ex / kT), for an ideal vapour, where
exp(-mu_ex/kT) = < exp(-(U_{N+1} - U_N)/kT) > over the N-atom liquid and over
uniform positions of the added atom.
rho_l: liquid number density at coexistence; mu_ex: excess chemical potential.
Model liquid: hard spheres of diameter d (Carnahan-Starling) in a background of
energy per atom u(rho) = -A*(sqrt(1 + rho/rho_c) - 1).
Working units: nm, eV; pressures are in eV/nm^3 until they are printed.
"""
import numpy as np
from scipy import constants as c
from scipy.optimize import brentq
from scipy.spatial import cKDTree

k_eV = c.k / c.e
torr = c.e * 1e27 / c.torr          # one eV/nm^3 expressed in Torr
diameter, A, rho_c, T = 0.38, 0.135, 0.1, 1200.0
kT = k_eV * T


def packing(rho):
    return np.pi * rho * diameter**3 / 6


def background(rho):
    return -A * (np.sqrt(1 + rho / rho_c) - 1)


def background_slope(rho):
    """rho * du/drho"""
    return -A * (rho / rho_c) / (2 * np.sqrt(1 + rho / rho_c))


def hs_free(eta):
    """Excess free energy per hard sphere, in kT."""
    return (4 * eta - 3 * eta**2) / (1 - eta)**2


def hs_mu(eta):
    """Excess chemical potential of hard spheres, in kT."""
    return (8 * eta - 9 * eta**2 + 3 * eta**3) / (1 - eta)**3


def hs_z(eta):
    """Compressibility factor P/(rho kT) of hard spheres."""
    return (1 + eta + eta**2 - eta**3) / (1 - eta)**3


def mu_excess(rho, t):
    return t * hs_mu(packing(rho)) + background(rho) + background_slope(rho)


def pressure(rho, t):
    return rho * (t * hs_z(packing(rho)) + background_slope(rho))


def insertion_pressure(rho, t):
    return rho * t * np.exp(mu_excess(rho, t) / t)


nodes, weights = np.polynomial.legendre.leggauss(200)


def branches(p, t):
    """Vapour and liquid densities at pressure p."""
    q = p / t
    vap = brentq(lambda r: pressure(r, t) - p, 0.5 * q, 2 * q,
                 xtol=1e-18, rtol=1e-13)
    liq = brentq(lambda r: pressure(r, t) - p, 8.0, 25.0, xtol=1e-13)
    return vap, liq


def coexistence(t):
    """Equal-area construction; uses the pressure equation only."""
    def area(log_q):
        p = t * np.exp(log_q)
        vap, liq = branches(p, t)
        half = 0.5 * np.log(liq / vap)
        r = np.exp(0.5 * np.log(liq * vap) + half * nodes)
        return half * np.sum(weights * (pressure(r, t) - p) / r) / t
    p = t * np.exp(brentq(area, np.log(1e-7), np.log(0.03), xtol=1e-12))
    return (p,) + branches(p, t)


# --- Three atoms on a ring with many-body forces: insertion against
#     free energies obtained by integrating the mean energy over beta.
beta = 1.3
angle = 2 * np.pi * np.arange(120) / 120
x2, x3 = angle[:, None], angle[None, :]


def repulsion(x):
    return 3 * np.exp(4 * (np.cos(x) - 1))


def bonding(x):
    return np.exp(2 * (np.cos(x) - 1))


g12, g13, g23 = bonding(x2), bonding(x3), bonding(x2 - x3)
U2 = repulsion(x2) - 2 * np.sqrt(g12)
own_energy = repulsion(x3) + repulsion(x2 - x3) - np.sqrt(g13 + g23)
U3 = repulsion(x2) + own_energy - np.sqrt(g12 + g13) - np.sqrt(g12 + g23)


def ring_insertion(delta_U):
    return -np.log(np.mean(np.exp(-beta * (U2 + delta_U)))
                   / np.mean(np.exp(-beta * U2)))


def mean_energy(U, b):
    w = np.exp(-b * U)
    return np.sum(U * w) / np.sum(w)


gx, gw = np.polynomial.legendre.leggauss(24)
ring_reference = sum(0.5 * beta * w * (mean_energy(U3, 0.5 * beta * (x + 1))
                                       - mean_energy(U2, 0.5 * beta * (x + 1)))
                     for x, w in zip(gx, gw))
ring_full = ring_insertion(U3 - U2)
ring_own = ring_insertion(own_energy)
assert abs(ring_full - ring_reference) < 1e-9
assert abs(ring_own - ring_reference) > 0.1

# --- Coexistence of the model and the insertion formula.
P_area, rho_v, rho_l = coexistence(kT)
eta_l = packing(rho_l)
mu_l = mu_excess(rho_l, kT)
P_ins = insertion_pressure(rho_l, kT)

# The closed form of mu_ex against a numerical derivative of the free energy.
h = 1e-4 * rho_l


def free_density(r):
    return r * (kT * hs_free(packing(r)) + background(r))


mu_numeric = (free_density(rho_l + h) - free_density(rho_l - h)) / (2 * h)
assert abs(mu_numeric - mu_l) < 1e-6


def second_virial(t):
    return 2 * np.pi * diameter**3 / 3 - A / (2 * rho_c * t)


def vapour_check(t, p_area, liq):
    p_ins = insertion_pressure(liq, t)
    first_order = -second_virial(t) * p_ins / t
    departure = p_area / p_ins - 1
    # the remainder is of second order in the vapour density
    assert abs(departure - first_order) < 4 * first_order**2 + 1e-8
    return departure, first_order


dep, dep_first = vapour_check(kT, P_area, rho_l)
assert abs(dep) < 0.005
T_hot = 2000.0
P_hot, _, rho_hot = coexistence(k_eV * T_hot)
dep_hot, dep_hot_first = vapour_check(k_eV * T_hot, P_hot, rho_hot)
assert dep_hot > 0.01

# --- Monte Carlo insertion into hard spheres at the liquid density.
# Coordinates are in units of the box edge; many independent boxes run at once.
rng = np.random.default_rng(20)
n_box, n_atom, n_cell, n_try = 64, 108, 16, 10
edge = (n_atom / (rho_l * diameter**3))**(1 / 3)    # box edge in diameters
assert edge / 5 > 1                                 # start has no overlaps
sites = np.stack(np.meshgrid(*[np.arange(5) / 5] * 3, indexing="ij"),
                 -1).reshape(-1, 3)
pos = np.array([sites[rng.permutation(125)[:n_atom]] for _ in range(n_box)])
centres = np.stack(np.meshgrid(*[(np.arange(n_cell) + 0.5) / n_cell] * 3,
                               indexing="ij"), -1).reshape(-1, 3)
core = 1 / edge
reach = np.sqrt(3) / (2 * n_cell)                   # half diagonal of a cell


def sweep():
    for i in range(n_atom):
        trial = pos[:, i] + 0.3 * core * (rng.random((n_box, 3)) - 0.5)
        sep = pos - trial[:, None, :]
        sep -= np.rint(sep)
        dist2 = np.einsum("bnk,bnk->bn", sep, sep)
        dist2[:, i] = 1.0
        accept = dist2.min(axis=1) > core**2
        pos[accept, i] = trial[accept]


def free_fraction(points):
    """Fraction of the box where one more sphere fits (unbiased estimate)."""
    tree = cKDTree(points % 1.0 % 1.0, boxsize=1.0)
    near = tree.query(centres)[0]
    cells = centres[near > core - reach - 1e-12]
    if len(cells) == 0:
        return 0.0
    tries = np.repeat(cells, n_try, axis=0)
    tries = tries + (rng.random(tries.shape) - 0.5) / n_cell
    hits = np.count_nonzero(tree.query(tries)[0] > core)
    return hits / (n_try * n_cell**3)


for _ in range(400):
    sweep()
fractions, lattice_memory = [], []
for _ in range(6):
    for _ in range(30):
        sweep()
    fractions.append([free_fraction(box) for box in pos])
    wave = np.exp(2j * np.pi * 5 * pos).sum(axis=1)
    lattice_memory.append(np.mean(np.abs(wave)**2) / n_atom)
per_box = np.mean(fractions, axis=0)
p_fit = per_box.mean()
mu_mc = -np.log(p_fit)
mu_mc_err = per_box.std(ddof=1) / np.sqrt(n_box) / p_fit
eta_plus = eta_l * (n_atom + 1) / n_atom
mu_step = (n_atom + 1) * hs_free(eta_plus) - n_atom * hs_free(eta_l)
assert np.mean(lattice_memory) < 4      # a perfect start lattice gives ~100
assert mu_mc_err < 0.25
# four standard errors, plus 0.05 for the small box and the equation of state
assert abs(mu_mc - mu_step) < 4 * mu_mc_err + 0.05

# --- Using a density one per cent too high: vapour pressure of a squeezed liquid.
rho_sq = 1.01 * rho_l
P_sq = pressure(rho_sq, kT)
ratio_sq = insertion_pressure(rho_sq, kT) / P_ins
r_path = np.linspace(rho_l, rho_sq, 2001)
p_path = pressure(r_path, kT)
work = np.sum(np.diff(p_path) * 2 / (r_path[1:] + r_path[:-1])) / kT
assert abs(np.log(ratio_sq) - work) < 1e-6
P_gas = 760 / torr
rho_gas = brentq(lambda r: pressure(r, kT) - P_area - P_gas, 8.0, 25.0,
                 xtol=1e-13)
gas_shift = insertion_pressure(rho_gas, kT) / P_ins - 1
assert abs(gas_shift - P_gas / (rho_l * kT)) < 1e-5

# --- Temperature dependence and heat of vaporization.
P_cold, P_warm = coexistence(k_eV * 1100)[0], coexistence(k_eV * 1300)[0]
P_minus, P_plus = coexistence(k_eV * (T - 2))[0], coexistence(k_eV * (T + 2))[0]
heat_slope = -np.log(P_plus / P_minus) / (1 / (k_eV * (T + 2))
                                          - 1 / (k_eV * (T - 2)))
heat_energy = kT - background(rho_l)
assert abs(heat_slope / heat_energy - 1) < 0.005

# --- Sizes of neglected effects.
# Conduction electrons: two per atom, free-electron heat capacity.


def fermi_energy(rho):
    return (c.hbar**2 / (2 * c.m_e) / c.e * 1e18
            * (3 * np.pi**2 * 2 * rho)**(2 / 3))


def electron_free(rho):
    return -np.pi**2 / 2 * kT**2 / fermi_energy(rho)


rho_el = brentq(lambda r: pressure(r, kT) - 2 / 3 * r * electron_free(r)
                - P_area, 8.0, 25.0, xtol=1e-13)
P_el = insertion_pressure(rho_el, kT) * np.exp(electron_free(rho_el) / (3 * kT))
electron_ratio = P_el / P_ins
assert abs(electron_ratio / np.exp(electron_free(rho_l) / kT) - 1) < 0.01
quantum = 0.010
x = quantum / kT
quantum_shift = x**2 / 8
assert abs(3 * np.log(2 * np.sinh(x / 2) / x) - quantum_shift) < 1e-5
excitation = 1.1
excited = 15 * np.exp(-excitation / kT)

print(f"ring: mu_ex/kT by insertion, full energy change = {ring_full:.6f}")
print(f"ring: mu_ex/kT by integrating mean energy = {ring_reference:.6f}")
print(f"ring: mu_ex/kT, test atom's own energy only = {ring_own:.6f}")
print(f"input: sphere diameter d = {diameter:.2f} nm")
print(f"input: cohesion parameter A = {A:.3f} eV")
print(f"input: background density rho_c = {rho_c:.1f} nm^-3")
print(f"input: temperature T = {T:.0f} K")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"liquid density rho_l = {rho_l:.4f} nm^-3")
print(f"packing fraction = {eta_l:.4f}")
print(f"hard-sphere part of mu_ex/kT = {hs_mu(eta_l):.4f}")
print(f"hard-sphere part of mu_ex = {kT * hs_mu(eta_l):.4f} eV")
print(f"background part of mu_ex = {mu_l - kT * hs_mu(eta_l):.4f} eV")
print(f"background energy per atom u_l = {background(rho_l):.4f} eV")
print(f"mu_ex = {mu_l:.4f} eV")
print(f"mu_ex/kT = {mu_l / kT:.4f}")
print(f"prefactor rho_l kT = {rho_l * kT * torr:.4e} Torr")
print(f"exp(mu_ex/kT) = {np.exp(mu_l / kT):.4e}")
print(f"vapour pressure, insertion formula = {P_ins * torr:.4f} Torr")
print(f"same in pascal = {P_ins * torr * c.torr:.1f} Pa")
print(f"vapour pressure, equal-area rule = {P_area * torr:.4f} Torr")
print(f"vapour density rho_v = {rho_v:.4e} nm^-3")
print(f"second virial coefficient B2 = {second_virial(kT):.3f} nm^3")
print(f"equal-area/formula - 1 at 1200 K = {dep:.3e}")
print(f"first-order prediction -B2 z at 1200 K = {dep_first:.3e}")
print(f"vapour pressure at {T_hot:.0f} K, equal-area = {P_hot * torr:.1f} Torr")
print(f"equal-area/formula - 1 at 2000 K = {dep_hot:.4f}")
print(f"first-order prediction -B2 z at 2000 K = {dep_hot_first:.4f}")
print(f"Monte Carlo: boxes = {n_box}, atoms per box = {n_atom}")
print(f"Monte Carlo: fraction of volume free = {p_fit:.3e}")
print(f"Monte Carlo: hard-sphere mu_ex/kT = {mu_mc:.3f}")
print(f"Monte Carlo: standard error = {mu_mc_err:.3f}")
print(f"Carnahan-Starling F(N+1)-F(N), in kT = {mu_step:.3f}")
print(f"start-lattice memory (liquid: order 1) = {np.mean(lattice_memory):.2f}")
print(f"density 1% too high: formula grows by factor {ratio_sq:.4f}")
print(f"density 1% too high: liquid pressure = {P_sq * c.e * 1e21:.2f} MPa")
print(f"760 Torr inert gas: relative rise = {gas_shift:.3e}")
print(f"vapour pressure at 1100 K, equal-area = {P_cold * torr:.3f} Torr")
print(f"vapour pressure at 1300 K, equal-area = {P_warm * torr:.3f} Torr")
print(f"heat of vaporization from slope = {heat_slope:.4f} eV per atom")
print(f"heat of vaporization kT - u_l = {heat_energy:.4f} eV per atom")
print(f"Fermi energy, two electrons per atom = {fermi_energy(rho_l):.3f} eV")
print(f"electron free energy/kT per atom = {electron_free(rho_l) / kT:.4f}")
print(f"pressure ratio with electron term = {electron_ratio:.4f}")
print(f"input: rough vibrational quantum = {1000 * quantum:.0f} meV")
print(f"nuclear quantum shift of free energy/kT = {quantum_shift:.2e}")
print(f"input: rough atomic excitation = {excitation:.1f} eV, 15 states")
print(f"excited vapour atoms per ground-state atom = {excited:.2e}")
print("done: every assertion held")
```

Running it gives:

```
ring: mu_ex/kT by insertion, full energy change = -0.330533
ring: mu_ex/kT by integrating mean energy = -0.330533
ring: mu_ex/kT, test atom's own energy only = 0.145410
input: sphere diameter d = 0.38 nm
input: cohesion parameter A = 0.135 eV
input: background density rho_c = 0.1 nm^-3
input: temperature T = 1200 K
thermal energy kT = 0.10341 eV
liquid density rho_l = 14.6763 nm^-3
packing fraction = 0.4217
hard-sphere part of mu_ex/kT = 10.3290
hard-sphere part of mu_ex = 1.0681 eV
background part of mu_ex = -2.3210 eV
background energy per atom u_l = -1.5060 eV
mu_ex = -1.2529 eV
mu_ex/kT = -12.1160
prefactor rho_l kT = 1.8238e+06 Torr
exp(mu_ex/kT) = 5.4713e-06
vapour pressure, insertion formula = 9.9786 Torr
same in pascal = 1330.4 Pa
vapour pressure, equal-area rule = 9.9838 Torr
vapour density rho_v = 8.0382e-05 nm^-3
second virial coefficient B2 = -6.413 nm^3
equal-area/formula - 1 at 1200 K = 5.154e-04
first-order prediction -B2 z at 1200 K = 5.149e-04
vapour pressure at 2000 K, equal-area = 4026.0 Torr
equal-area/formula - 1 at 2000 K = 0.0757
first-order prediction -B2 z at 2000 K = 0.0687
Monte Carlo: boxes = 64, atoms per box = 108
Monte Carlo: fraction of volume free = 3.408e-05
Monte Carlo: hard-sphere mu_ex/kT = 10.287
Monte Carlo: standard error = 0.193
Carnahan-Starling F(N+1)-F(N), in kT = 10.455
start-lattice memory (liquid: order 1) = 1.51
density 1% too high: formula grows by factor 1.1798
density 1% too high: liquid pressure = 40.40 MPa
760 Torr inert gas: relative rise = 4.168e-04
vapour pressure at 1100 K, equal-area = 2.398 Torr
vapour pressure at 1300 K, equal-area = 32.797 Torr
heat of vaporization from slope = 1.6102 eV per atom
heat of vaporization kT - u_l = 1.6094 eV per atom
Fermi energy, two electrons per atom = 3.470 eV
electron free energy/kT per atom = -0.1471
pressure ratio with electron term = 0.8630
input: rough vibrational quantum = 10 meV
nuclear quantum shift of free energy/kT = 1.17e-03
input: rough atomic excitation = 1.1 eV, 15 states
excited vapour atoms per ground-state atom = 3.60e-04
done: every assertion held
```
